# Office hours: how far does the small-q overlap factor reach?

**Student:** My scattering rate contains $F=|\langle u_{k+q}|u_k\rangle|^2$. For small $q$ I set it to 1. Why should I need a theory of the difference?

**Lecturer:** Because the difference sets a length, and the length tells you what "small" means. Take a nondegenerate band $n$ and a potential $U_q e^{i\mathbf q\cdot\mathbf r}$. Between Bloch states its matrix element is $U_q\langle u_{k+q}|u_k\rangle$, so the golden-rule rate carries $|U_q|^2F$. Define $p_a=(m_0/\hbar)\,\partial H/\partial k_a$, where $H(\mathbf k)$ acts on the cell-periodic functions. For a local potential, with or without a spin-orbit term linear in momentum,

$$H(\mathbf k+\mathbf q)=H(\mathbf k)+\frac{\hbar}{m_0}\mathbf q\cdot\mathbf p+\frac{\hbar^2q^2}{2m_0}.$$

The last term is a number and mixes nothing. First-order perturbation theory puts an amplitude $(\hbar/m_0)\,\mathbf q\cdot\mathbf p^{mn}/(E_n-E_m)$ into each other band $m$. The probabilities add up to 1, so

$$F=1-g_{ab}q_aq_b+O(q^3),\qquad g_{ab}=\frac{\hbar^2}{m_0^2}\,\mathrm{Re}\sum_{m\neq n}\frac{p_a^{nm}p_b^{mn}}{(E_n-E_m)^2}.$$

Repeated indices are summed. This $g_{ab}$ is the quantum metric, and it is an area.

## From the mass to the metric

**Student:** I don't have the momentum matrix elements. I have a mass and a gap.

**Lecturer:** Then use second-order perturbation theory for the energy. At an isotropic conduction minimum it gives the effective-mass sum rule

$$\frac1{m^*}=\frac1{m_0}+\frac2{m_0^2}\sum_{m\neq n}\frac{|p_x^{mn}|^2}{E_n-E_m}.$$

Keep one lower band, at distance $E_g$, with $|p_x^{mn}|=p$. The sum becomes $p^2/E_g$, while the metric contains $p^2/E_g^2$. Eliminating $p$ leaves

$$g\equiv g_{xx}=g_{yy}=\frac{\hbar^2}{2E_g}\left(\frac1{m^*}-\frac1{m_0}\right).$$

**Student:** Dimensional analysis would have given me $\hbar^2/(m^*E_g)$ without any of this.

**Lecturer:** It gives that area times an unknown function of $\mu=m^*/m_0$. The derivation supplies the function, $(1-\mu)/2$. For $\mu\to0$ it tends to $1/2$, with leading correction $-\mu/2$. For $\mu\to1$ the metric vanishes as $\hbar^2(1-\mu)/(2m_0E_g)$.

**Student:** So is the metric proportional to $1/E_g$ or to $1/E_g^2$?

**Lecturer:** That depends on what you hold fixed. At fixed $m^*$ it goes as $1/E_g$. At fixed $p$ the mass moves too. With $E_p=2p^2/m_0$ and $r=E_g/E_p$,

$$\mu=\frac{r}{1+r},\qquad g=\frac{\hbar^2E_p}{2m_0E_g^2}.$$

The metric then follows one power law at every gap, while the mass crosses over at $E_g=E_p$, where $m^*=m_0/2$.

## A model of the K valley

**Student:** Give me numbers for monolayer WS₂.

**Lecturer:** I'll give you numbers for a model of one spin branch in its K valley, with an assumed gap $E_g=$ 2 eV and an assumed mass $m^*=$ 0.3 $m_0$. For the in-plane lattice constant the model borrows the compiled value for bulk 2H-WS₂ at 300 K, $a=$ 3.153 Å (arXiv:1605.07067). With $\mathbf k$ measured from K, the Hamiltonian is

$$H=\frac{\hbar^2k^2}{2m_0}+\hbar v(k_x\sigma_x+k_y\sigma_y)+\frac{E_g}2\sigma_z,\qquad v=\frac p{m_0}.$$

Its upper band has $1/m^*=1/m_0+2v^2/E_g$, so the metric at K is $g=\ell^2$ with $\ell=\hbar v/E_g$. The assumed parameters give

- $g=$ 4.44 Å$^2$ and $\ell=$ 2.11 Å;
- $\hbar v=$ 4.22 eV Å;
- $E_p=$ 4.67 eV, which exceeds $E_g$.

Dropping $1/m_0$ would multiply $g$ by $1/(1-\mu)=$ 1.43.

## Small and large q

**Student:** Fine. I'll use $1-gq^2$ all the way to the zone boundary.

**Lecturer:** Try it at M. The distance from K to M is $2\pi/(3a)=$ 0.664 Å$^{-1}$, and your formula returns −0.961.

**Student:** A negative probability. So perturbation theory is useless?

**Lecturer:** It has a range. Start at K and put $x=2\ell q$. The upper state is a pseudospin along $(2\ell k_x,2\ell k_y,1)$, and two pseudospins with unit vectors $\mathbf n,\mathbf n'$ overlap with probability $(1+\mathbf n\cdot\mathbf n')/2$. Therefore

$$F=\frac12\left(1+\frac1{\sqrt{1+x^2}}\right).$$

Expanding on either side gives

$$F=1-\frac{x^2}4+\frac{3x^4}{16}-\dots\quad(x<1),\qquad F=\frac12+\frac1{2x}-\frac1{4x^3}+\dots\quad(x>1).$$

The first correction is $-gq^2$ and the next is $+3g^2q^4$. The square root has branch points at $x=\pm i$, so the two series meet at $x=1$, that is, at

$$q_\times=\frac1{2\ell}=\frac{E_g}{2\hbar v}.$$

In the model $q_\times=$ 0.237 Å$^{-1}$. There $F=$ 0.854, while the quadratic form gives 0.750. Continued to M, the model has $x=$ 2.80 and $F=$ 0.668. M lies beyond the crossover, but at less than three times $q_\times$.

**Student:** Why does it level off at one half? I expected the overlap to die.

**Lecturer:** At K the pseudospin points to the pole. At large $q$ it lies near the equator, a quarter turn away, and that gives one half. The gap tells the same story: $q\to0$ at fixed $E_g$ gives $F\to1$, but $E_g\to0$ at fixed $q$ gives $F\to1/2$. The two limits do not commute, because $F$ depends on the ratio $\hbar vq/E_g$.

## Carriers away from K

**Student:** My electrons don't start at K. They sit on a Fermi circle.

**Lecturer:** Then a second ratio enters, $x_k=2\ell k$. For elastic scattering through an angle $\varphi$ we have $q=2k\sin(\varphi/2)$, and the same pseudospin rule gives

$$F=1-\frac{\ell^2q^2}{1+4\ell^2k^2}=1-S\sin^2\frac\varphi2,\qquad S=\frac{x_k^2}{1+x_k^2}.$$

Backscattering has $F=1/(1+x_k^2)$, which does vanish at large $k$. The floor of one half belonged to a start at K.

**Student:** And the mobility?

**Lecturer:** Take static scatterers, smooth on the lattice scale, whose $|U_q|^2$ is constant for $q\le2k$, and count intravalley events. Compare with the rate for $F=1$ at the same dispersion. The total rate is multiplied by the angular average of $F$, and the momentum-relaxation rate by that of $F(1-\cos\varphi)$:

$$R_s=1-\frac S2,\qquad R_t=1-\frac{3S}4.$$

At small $k$, $R_t=1-3gk^2+\dots$. At large $k$ it approaches $1/4$ as $1/4+3/(4x_k^2)$. At $x_k=1$ it equals $5/8$, halfway between its limits.

**Student:** I think in energies and densities, not in $\ell k$.

**Lecturer:** Write $\varepsilon=\hbar^2k^2/(2m^*)$. The mass formula turns the small parameter into

$$gk^2=(1-\mu)\frac{\varepsilon}{E_g}.$$

For $\varepsilon=k_BT$ at 300 K, the leading reduction $3gk^2$ is 0.0271. For a zero-temperature circle holding an areal density $n_1$ in one spin and one valley, $k=\sqrt{4\pi n_1}$. The crossover density is

$$n_\times=\frac1{16\pi g},$$

which is 4.48 × 10¹³ cm$^{-2}$ in the model. At $n_1=$ 5 × 10¹² cm$^{-2}$ the factors are $R_s=$ 0.950 and $R_t=$ 0.925; the leading form $1-3gk^2$ gives 0.916.

Here are the regimes side by side.

| Ratio | Quantity | Small ratio | Crossover | Large ratio |
|---|---|---|---|---|
| $x=2\ell q$, start at K | $F$ | $1-x^2/4$ | $x=1$ | $1/2+1/(2x)$ |
| $x_k=2\ell k$, elastic | $R_t$ | $1-3x_k^2/4$ | $x_k=1$ | $1/4+3/(4x_k^2)$ |
| $r=E_g/E_p$, fixed $p$ | $m^*/m_0$ | $r-r^2$ | $r=1$ | $1-1/r$ |

## When another band interferes

**Student:** Everything rests on one dominant gap. Suppose there is another band. Surely the sum rule still protects the estimate?

**Lecturer:** It doesn't. Let $D_m=E_n-E_m$, and let $g_m$ be the contribution of band $m$ to $g_{xx}$. The sum rule weights each contribution by $D_m$, so the estimate $\hat g$ obtained from the full mass obeys

$$\hat g-g_{xx}=\sum_{m\neq n}g_m\left(\frac{D_m}{E_g}-1\right).$$

The band at $D_m=E_g$ drops out. A deeper band has $D_m>E_g$ and makes the estimate too large. A band above has $D_m<0$ and makes it too small, by $g_m(1+|D_m|/E_g)$.

**Student:** But a distant band contributes little to the metric.

**Lecturer:** Compare the powers. Let an upper band at distance $D\gg E_g$ have matrix element $p_u$. Relative to the dominant contribution, it changes the true metric by $(p_u/p)^2(E_g/D)^2$, but it lowers the estimate by $(p_u/p)^2(E_g/D)$. The estimate is the more sensitive of the two. The upper band cancels the dominant term in $\hat g$ at $D/E_g=(p_u/p)^2$. There $m^*=m_0$ and $\hat g=0$, although the metric is positive. A still stronger upper coupling gives $m^*>m_0$ and a negative $\hat g$. A negative result therefore tells you that the one-gap premise is false.

## The Berry-curvature floor

**Student:** Is there any check that doesn't assume one gap?

**Lecturer:** In two dimensions there is a lower bound. Put $p_\pm=p_x\pm ip_y$ and

$$W_\pm=\frac{\hbar^2}{2m_0^2}\sum_{m\neq n}\frac{|p_\pm^{mn}|^2}{(E_n-E_m)^2}\ge0.$$

Expanding the squares gives $\mathrm{tr}\,g=W_++W_-$. With $\Omega=\partial_xA_y-\partial_yA_x$ and $A_a=i\langle u|\partial_au\rangle$, it also gives $\Omega=W_+-W_-$. Hence

$$\mathrm{tr}\,g\ge|\Omega|.$$

**Student:** How much room does the bound leave in our valley?

**Lecturer:** At K, none. The model couples the two bands through $p_-$ alone, so $W_+=0$ and $\mathrm{tr}\,g=|\Omega|=2\ell^2=$ 8.89 Å$^2$. Away from K, with $s=\sqrt{1+4\ell^2k^2}$,

$$\mathrm{tr}\,g=\ell^2\left(\frac1{s^2}+\frac1{s^4}\right),\qquad|\Omega|=\frac{2\ell^2}{s^3},\qquad\frac{\mathrm{tr}\,g}{|\Omega|}=\frac12\left(s+\frac1s\right).$$

The ratio starts as $1+2\ell^4k^4$ and grows as $\ell k$ at large $k$. It departs from 1 at fourth order, whereas the overlap departs from 1 at second order.

**Student:** So before I set $F=1$, I compute $\ell$ from the mass and the gap, and compare both $q$ and $k$ with $1/(2\ell)$.

**Lecturer:** Yes, provided one lower band dominates. If $x\ll1$ and $x_k\ll1$, the leading correction to $F$ is $-gq^2$. If either ratio reaches 1, use the pseudospin overlap of the two-band model.